# Comment on charge sharing as the law of threshold roll-off: a numerical check

```python
"""Threshold roll-off of a bulk n-MOSFET: charge sharing against 2D Poisson.

Result under test: with threshold defined by the lowest surface potential
reaching 2*phi_B, the roll-off decays as exp(-L/(2*ell)), where 1/ell^2 is
the lowest eigenvalue of the vertical linearised Poisson problem. In the
depletion limit eps_si*tan(t/ell) + eps_ox*tan(W/ell) = 0.
Trapezoidal charge sharing gives 1/L instead.

L channel length, t oxide thickness, W depletion depth, xj junction depth,
phi_B bulk potential, V_bi source potential relative to the neutral bulk.
Lengths are in nm, potentials in V, gate voltage is relative to flat band.
Permittivities are relative; charge density is divided by eps0 (V/nm^2).
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import splu

# Rough typical inputs of a 130 nm generation bulk transistor
T = 300.0
doping_cm3 = 5e17
ni_cm3 = 1e10
gap = 1.12
t_ox = 3.0
xj_main, xj_shallow = 40.0, 20.0
eps_si, eps_ox = 11.7, 3.9

Vt = const.k * T / const.e
phi_B = Vt * np.log(doping_cm3 / ni_cm3)
psi_th = 2 * phi_B
V_bi = phi_B + gap / 2
rho = const.e * doping_cm3 * 1e6 / const.epsilon_0 * 1e-18
minority = np.exp(-psi_th / Vt)
W = np.sqrt(2 * eps_si * psi_th / rho)
V_dep = rho * W * t_ox / eps_ox


def stiffness(nodes, weight):
    g = weight / np.diff(nodes)
    d = np.zeros(len(nodes))
    d[:-1] += g
    d[1:] += g
    return sp.diags([-g, d, -g], [-1, 0, 1], format="csr")


def lumped(nodes, weight):
    half = 0.5 * weight * np.diff(nodes)
    m = np.zeros(len(nodes))
    m[:-1] += half
    m[1:] += half
    return m


# Vertical grid: gate, oxide, interface, silicon
y = np.concatenate([[-3.0, -2.0, -1.0],
                    np.linspace(0, 4, 10, endpoint=False),
                    np.arange(4.0, 40.0, 2.0), np.arange(40.0, 100.0, 3.0),
                    np.arange(100.0, 141.0, 8.0)])
ny, surf = len(y), 3
y_mid = 0.5 * (y[1:] + y[:-1])
eps_cells = np.where(y_mid < 0, eps_ox, eps_si)
Ky, My = stiffness(y, eps_cells), lumped(y, eps_cells)
Sy = lumped(y, (y_mid > 0).astype(float))


class Device:
    """Half of a symmetric transistor; L=None is the long-channel limit."""

    def __init__(self, L=None, xj=0.0):
        if L is None:
            self.x = np.array([0.0])
            Kx, Mx = sp.csr_matrix((1, 1)), np.array([1.0])
        else:
            n = int(np.ceil((L / 2 - 20) / 4)) + 1
            self.x = np.concatenate([
                [-60., -50., -40., -30., -22., -15., -10., -6., -3., -1.],
                np.arange(0.0, 20.0), np.linspace(20.0, L / 2, n)])
            one = np.ones(len(self.x) - 1)
            Kx, Mx = stiffness(self.x, one), lumped(self.x, one)
        nx = len(self.x)
        self.A = (sp.kron(Kx, sp.diags(My))
                  + sp.kron(sp.diags(Mx), Ky)).tocsr()
        self.vol = np.outer(Mx, Sy).ravel()
        X, Y = np.repeat(self.x, ny), np.tile(y, nx)
        self.gate = np.tile(np.arange(ny) == 0, nx)
        bottom = np.tile(np.arange(ny) == ny - 1, nx)
        self.source = np.zeros(nx * ny, bool)
        if L is not None:
            self.source = (X <= 0) & (Y >= 0) & (Y <= xj)
        self.free = ~(self.gate | bottom | self.source)
        self.Aff = self.A[self.free][:, self.free].tocsc()
        self.to_gate = (self.A @ self.gate.astype(float))[self.free]
        self.mid = (nx - 1) * ny + surf
        self.mid_free = np.cumsum(self.free)[self.mid] - 1
        dist = np.hypot(np.maximum(X, 0), np.maximum(Y - xj, 0))
        self.near = np.where(Y >= 0,
                             V_bi * np.clip(1 - dist / 50, 0, 1)**2, 0.0)

    def start(self, profile):
        psi = np.maximum(np.tile(profile, len(self.x)), self.near)
        psi[self.source] = V_bi
        psi[np.arange(len(psi)) % ny == ny - 1] = 0.0
        return psi

    def solve(self, VG, psi, find_threshold=False):
        """Newton solution; optionally VG is an unknown too."""
        psi = psi.copy()
        for _ in range(150):
            psi[self.gate] = VG
            p = np.exp(-psi / Vt)
            n = minority * np.exp(psi / Vt)
            F = (self.A @ psi
                 - rho * self.vol * (p - n - 1 + minority))[self.free]
            d = (rho * self.vol * (p + n) / Vt)[self.free]
            lu = splu((self.Aff + sp.diags(d)).tocsc(),
                      permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                      options=dict(SymmetricMode=True))
            step, dV = lu.solve(-F), 0.0
            if find_threshold:
                resp = lu.solve(-self.to_gate)
                dV = ((psi_th - psi[self.mid] - step[self.mid_free])
                      / resp[self.mid_free])
                dV = float(np.clip(dV, -0.1, 0.1))
                step = step + dV * resp
            psi[self.free] += np.clip(step, -0.1, 0.1)
            VG += dV
            if np.max(np.abs(step)) < 1e-10 and abs(dV) < 1e-10:
                psi[self.gate] = VG
                return VG, psi
        raise RuntimeError("Newton iteration did not converge")


def sheet(psi):
    """Electron sheet density in units of doping times nm, per column."""
    return np.exp((psi.reshape(-1, ny) - psi_th) / Vt) @ Sy


# Long-channel limit, tested against the first integral of Poisson's equation
guess = np.where(y < 0, psi_th - y * V_dep / t_ox,
                 psi_th * np.clip(1 - y / W, 0, 1)**2)
long_dev = Device()
V0, prof0 = long_dev.solve(psi_th + V_dep, guess, True)
field2 = 2 * rho / eps_si * (psi_th + Vt * (np.exp(-psi_th / Vt) - 1)
                             + minority * Vt * (np.exp(psi_th / Vt) - 1)
                             - minority * psi_th)
V0_integral = psi_th + eps_si * np.sqrt(field2) * t_ox / eps_ox
assert abs(V0 - V0_integral) < 5e-3      # finite grid spacing
assert abs(V0_integral - psi_th - V_dep) < 1e-6
Q0 = sheet(prof0)[0]
dv = 0.005
psi_up = long_dev.solve(V0 + dv, prof0)[1]
psi_dn = long_dev.solve(V0 - dv, prof0)[1]
log_slope = np.log(sheet(psi_up)[0] / sheet(psi_dn)[0]) / (2 * dv)
body = 2 * dv / (psi_up[surf] - psi_dn[surf])


# Decay length: tangent equation and eigenvalues
def scale_length(width):
    def f(k):
        return eps_si * np.tan(k * t_ox) + eps_ox * np.tan(k * width)
    return 1 / brentq(f, np.pi / 2 / width * (1 + 1e-9), np.pi / width)


def lowest_mode(K, M):
    val, vec = eigh(K, np.diag(M), subset_by_index=[0, 0])
    return 1 / np.sqrt(val[0]), vec[:, 0]


ell_dep = scale_length(W)
fine = np.concatenate([np.linspace(-t_ox, 0, 31)[:-1],
                       np.linspace(0, W, 401)])
eps_f = np.where(0.5 * (fine[1:] + fine[:-1]) < 0, eps_ox, eps_si)
ell_fd, _ = lowest_mode(stiffness(fine, eps_f).toarray()[1:-1, 1:-1],
                        lumped(fine, eps_f)[1:-1])
assert abs(ell_fd / ell_dep - 1) < 1e-3
ell_thin = (W + eps_si / eps_ox * t_ox) / np.pi
assert abs(ell_thin / ell_dep - 1) < 0.03

holes = rho * Sy * np.exp(-prof0 / Vt) / Vt
electrons = rho * Sy * np.exp((prof0 - psi_th) / Vt) / Vt
K_in = Ky.toarray()[1:-1, 1:-1]
ell_holes, _ = lowest_mode(K_in + np.diag(holes[1:-1]), My[1:-1])
ell, mode = lowest_mode(K_in + np.diag((holes + electrons)[1:-1]), My[1:-1])
assert abs(ell_holes / ell_dep - 1) < 0.05   # finite width of depletion edge
assert abs(ell / ell_dep - 1) < 0.10         # adds electron screening

# Charge sharing: closed form against circle geometry and area quadrature
cut = brentq(lambda d: (xj_main + d)**2 + W**2 - (xj_main + W)**2, 0, W)


def sharing(L):
    return V_dep * xj_main / L * (np.sqrt(1 + 2 * W / xj_main) - 1)


for L in (100.0, 300.0):
    area = quad(lambda depth: L - 2 * cut * depth / W, 0, W)[0]
    assert abs(V_dep * (1 - area / (L * W)) - sharing(L)) < 1e-9

# Two-dimensional thresholds
lengths = [80.0, 100.0, 130.0, 180.0, 240.0, 320.0, 400.0]
roll, gate_area, shortening, excess = {}, {}, {}, {}
for L in lengths:
    dev = Device(L, xj_main)
    _, psi_fix = dev.solve(V0, dev.start(prof0))
    VT, psi_thr = dev.solve(V0, psi_fix, True)
    roll[L] = V0 - VT
    column = psi_thr.reshape(-1, ny)[-1]
    assert np.argmax(column[surf:]) == 0     # barrier is lowest at surface
    channel = dev.x >= 0
    wx = 2 * lumped(dev.x[channel], np.ones(channel.sum() - 1))
    grid = psi_fix.reshape(-1, ny)
    gate_loss = t_ox * (grid[channel, 1] - prof0[1]) / (y[1] - y[0])
    gate_area[L] = wx @ gate_loss
    shortening[L] = wx @ (1 - Q0 / sheet(psi_fix)[channel])
    excess[L] = grid[-1, surf] - prof0[surf]
    if L == 320.0:
        u = (grid[-1] - prof0)[1:-1]
        shape_error = np.max(np.abs(u / u[np.argmax(np.abs(u))]
                                    - mode / mode[np.argmax(np.abs(mode))]))
        assert shape_error < 0.03
last_dev, last_psi, last_wx, last_channel = dev, psi_fix, wx, channel

La, Lb = 320.0, 400.0
ell_2d = (Lb - La) / (2 * np.log(roll[La] / roll[Lb]))
assert abs(ell_2d / ell - 1) < 0.015
exponent = [np.log(roll[a] / roll[b]) / np.log(b / a)
            for a, b in zip(lengths[:-1], lengths[1:])]
assert exponent[0] > 1.3 and exponent[-1] > 2 * exponent[0]
assert sharing(La) / roll[La] > 20
amplitude = roll[La] * np.exp(La / (2 * ell))

# A shallower junction changes the amplitude, not the decay length
shallow = {}
for L in (La, Lb):
    dev = Device(L, xj_shallow)
    _, psi = dev.solve(V0, dev.start(prof0))
    shallow[L] = V0 - dev.solve(V0, psi, True)[0]
ell_shallow = (Lb - La) / (2 * np.log(shallow[La] / shallow[Lb]))
assert abs(ell_shallow / ell - 1) < 0.015
assert shallow[La] < 0.95 * roll[La]

# Averages over the channel follow 1/L while the midpoint does not
assert abs(gate_area[La] / gate_area[Lb] - 1) < 0.01
assert excess[La] / excess[Lb] > 5
assert abs(shortening[La] / shortening[Lb] - 1) < 0.02

# Constant normalised current: predicted shift is checked by a new solution
log_gain = -np.log(1 - shortening[Lb] / Lb)
cc_shift = -log_gain / log_slope
_, psi_cc = last_dev.solve(V0 + cc_shift, last_psi)
residual = -np.log(last_wx @ (Q0 / sheet(psi_cc)[last_channel]) / Lb)
assert abs(residual) < 0.15 * log_gain

# Sizes of neglected effects
F_s = rho * W / eps_si                                   # V/nm
kin = const.hbar**2 / (2 * 0.92 * const.m_e) / const.e * 1e18   # eV nm^2
confinement = kin**(1 / 3) * (9 * np.pi / 8 * F_s)**(2 / 3)
poly_drop = psi_th * doping_cm3 / 1e20
C_ox = eps_ox * const.epsilon_0 / (t_ox * 1e-9)          # F/m^2
L_ex = 130.0
sigma = const.e / C_ox * np.sqrt(doping_cm3 * 1e6 * W * 1e-9
                                 / (3 * (L_ex * 1e-9)**2))
drain_factor = np.sqrt(1 + 1.2 / V_bi)
source_n = doping_cm3 * np.exp((V_bi - psi_th) / Vt)
kappa = np.sqrt(2 * 0.4 * const.m_e * 3.1 * const.e) / const.hbar * 1e-9
T_hot = 400.0
Vt_hot = const.k * T_hot / const.e
ni_hot = ni_cm3 * (T_hot / T)**1.5 * np.exp(-gap / 2 * (1 / Vt_hot - 1 / Vt))
psi_hot = 2 * Vt_hot * np.log(doping_cm3 / ni_hot)
ell_hot = scale_length(np.sqrt(2 * eps_si * psi_hot / rho))

print(f"doping {doping_cm3:.1e} cm^-3, n_i {ni_cm3:.1e} cm^-3, T {T:.0f} K")
print(f"oxide {t_ox:.1f} nm, junction depth {xj_main:.0f} nm")
print(f"relative permittivity: Si {eps_si}, oxide {eps_ox}; gap {gap} eV")
print(f"thermal voltage {Vt*1e3:.2f} mV, 2*phi_B {psi_th:.4f} V")
print(f"source potential V_bi {V_bi:.4f} V")
print(f"depletion depth W {W:.2f} nm, qNW/C_ox {V_dep:.4f} V")
print(f"long-channel V_T from flat band: grid {V0:.4f} V")
print(f"long-channel V_T from first integral {V0_integral:.4f} V")
print(f"dV_G/dpsi_s at threshold {body:.3f}")
print(f"ell, tangent equation {ell_dep:.3f} nm")
print(f"ell, diagonalised depletion problem {ell_fd:.3f} nm")
print(f"ell, thin-oxide estimate {ell_thin:.3f} nm")
print(f"ell, with hole tail {ell_holes:.3f} nm")
print(f"ell, with holes and electrons {ell:.3f} nm")
print(f"ell, from 2D thresholds at 320 and 400 nm {ell_2d:.3f} nm")
print(f"ell, same with {xj_shallow:.0f} nm junction {ell_shallow:.3f} nm")
print(f"roll-off ratio, 20 to 40 nm junction {shallow[La]/roll[La]:.3f}")
print(f"mode shape, largest deviation at 320 nm {shape_error:.4f}")
print(f"trapezoid cut Delta {cut:.2f} nm per end")
print(f"amplitude A matched at 320 nm {amplitude:.3f} V")
print("L (nm) | roll-off (mV): 2D Poisson | sharing | A exp(-L/2ell)")
for L in lengths:
    print(f"{L:4.0f} | {roll[L]*1e3:.4g} | {sharing(L)*1e3:.2f} | "
          f"{amplitude*np.exp(-L/(2*ell))*1e3:.4g}")
print("local exponent of 2D roll-off between neighbouring lengths:")
print("  " + ", ".join(f"{v:.2f}" for v in exponent))
for L in (La, Lb):
    print(f"L {L:.0f} nm: mean gate-charge loss*L {gate_area[L]:.3f} V nm")
    print(f"  midpoint excess {excess[L]*1e6:.2f} uV, "
          f"delta L {shortening[L]:.2f} nm")
print(f"d ln Q_i/dV_G at threshold {log_slope:.2f} 1/V")
print(f"constant-current shift at 400 nm {cc_shift*1e3:.3f} mV")
print(f"  log current error: before {log_gain:.4f}, after {residual:.5f}")
print(f"neglected: confinement energy {confinement*1e3:.0f} meV (m=0.92)")
print(f"neglected: gate depletion at 1e20 cm^-3 {poly_drop*1e3:.1f} mV")
print(f"neglected: dopant scatter, 130 x 130 nm {sigma*1e3:.1f} mV")
print(f"neglected: drain at 1.2 V, roll-off factor well above {drain_factor:.2f}")
print(f"electron density at source edge {source_n:.1e} cm^-3")
print(f"oxide field at threshold {(V0-psi_th)/t_ox*10:.2f} MV/cm")
print(f"tunnelling exponent factor 10^{-2*kappa*t_ox/np.log(10):.1f} "
      "(3.1 eV, m=0.4)")
print(f"at {T_hot:.0f} K: 2*phi_B {psi_hot:.3f} V, ell {ell_hot:.2f} nm "
      "(tangent)")
print("finished without a failed check")
```

Output:

```
doping 5.0e+17 cm^-3, n_i 1.0e+10 cm^-3, T 300 K
oxide 3.0 nm, junction depth 40 nm
relative permittivity: Si 11.7, oxide 3.9; gap 1.12 eV
thermal voltage 25.85 mV, 2*phi_B 0.9166 V
source potential V_bi 1.0183 V
depletion depth W 48.69 nm, qNW/C_ox 0.3389 V
long-channel V_T from flat band: grid 1.2557 V
long-channel V_T from first integral 1.2554 V
dV_G/dpsi_s at threshold 1.376
ell, tangent equation 18.179 nm
ell, diagonalised depletion problem 18.179 nm
ell, thin-oxide estimate 18.363 nm
ell, with hole tail 18.113 nm
ell, with holes and electrons 17.663 nm
ell, from 2D thresholds at 320 and 400 nm 17.711 nm
ell, same with 20 nm junction 17.704 nm
roll-off ratio, 20 to 40 nm junction 0.482
mode shape, largest deviation at 320 nm 0.0016
trapezoid cut Delta 34.13 nm per end
amplitude A matched at 320 nm 1.271 V
L (nm) | roll-off (mV): 2D Poisson | sharing | A exp(-L/2ell)
  80 | 107.7 | 144.56 | 132
 100 | 65.04 | 115.65 | 74.93
 130 | 29.31 | 88.96 | 32.05
 180 | 7.482 | 64.25 | 7.784
 240 | 1.406 | 48.19 | 1.424
 320 | 0.1479 | 36.14 | 0.1479
 400 | 0.01546 | 28.91 | 0.01537
local exponent of 2D roll-off between neighbouring lengths:
  2.26, 3.04, 4.20, 5.81, 7.83, 10.12
L 320 nm: mean gate-charge loss*L 5.952 V nm
  midpoint excess 107.47 uV, delta L 112.29 nm
L 400 nm: mean gate-charge loss*L 5.952 V nm
  midpoint excess 11.24 uV, delta L 112.29 nm
d ln Q_i/dV_G at threshold 27.54 1/V
constant-current shift at 400 nm -11.966 mV
  log current error: before 0.3295, after 0.00377
neglected: confinement energy 90 meV (m=0.92)
neglected: gate depletion at 1e20 cm^-3 4.6 mV
neglected: dopant scatter, 130 x 130 nm 9.6 mV
neglected: drain at 1.2 V, roll-off factor well above 1.48
electron density at source edge 2.6e+19 cm^-3
oxide field at threshold 1.13 MV/cm
tunnelling exponent factor 10^-14.9 (3.1 eV, m=0.4)
at 400 K: 2*phi_B 0.819 V, ell 17.31 nm (tangent)
finished without a failed check
```
